# Long-range dipole electron-phonon vertex and its Fröhlich limit: verification in Python

```python
# Result under test: for an insulator and q -> 0 the screened potential felt by an electron, per unit
# displacement u exp(iq.R) of sublattice k, is  i e^2/(eps0 Om) (q.Zb_k) exp(-iq.tau_k)/(q.eps_inf.q)
# times the band overlap <psi_{k+q}|exp(iqr)|psi_k>; remainder O(q^0). Zb[a,b] = (Om/e) dP_a/du_b (Born
# charge), eps_inf clamped-ion, eps_s static (clamped strain), Om cell volume. Consequences:
# sum_optical 2|g|^2/(hw) = e^2/(eps0 Om q^2) (1/eps_inf - 1/eps_s), Froehlich coupling, shift -alpha hw.
# Internal units: eV, Angstrom, e, u.  kC = e^2/eps0.
import numpy as np
from scipy import constants as sc
from scipy.special import erfc
from scipy.integrate import quad
kC = sc.e/sc.epsilon_0*1e10
T0 = sc.hbar**2/(2*sc.m_e)/sc.e*1e20
hu = sc.hbar**2/sc.atomic_mass/sc.e*1e20
pi = np.pi

# ---------- A: layered quantum Hartree insulator, one doubly filled band ----------
a, Om1, sig = 4.0, 64.0, 0.5
zion, well, tau0 = [1.5, 0.5], [3.0, 1.5], np.array([0.0, 1.6])
ng, Nk = 10, 32
b = 2*pi/a
idx = np.arange(-ng, ng+1); mf = np.arange(-2*ng, 2*ng+1); nz = mf != 0
D = idx[:, None]-idx[None, :]+2*ng
S = (idx[None, :, None]-idx[None, None, :] == idx[:, None, None]).astype(float)
ks = (np.arange(Nk)+0.5)/Nk*b-b/2
def vion(K, i, t):
    return -(zion[i]*kC/(Om1*K**2)+well[i])*np.exp(-K**2*sig**2/2-1j*K*t)
def bands(k, V):
    H = np.tile(V[D], (len(k), 1, 1)); r = np.arange(len(idx))
    H[:, r, r] += T0*(k[:, None]+b*idx)**2
    return np.linalg.eigh(H)
def scf(tau, VH):
    Vi = np.zeros(len(mf), complex)
    Vi[nz] = sum(vion(b*mf[nz], i, tau[i]) for i in range(2))
    for it in range(400):
        c = bands(ks, Vi+VH)[1][:, :, 0]
        rho = (2/Nk*np.einsum('kg,kh->gh', c, c.conj())).ravel()
        n = np.bincount(D.ravel(), rho.real)+1j*np.bincount(D.ravel(), rho.imag)
        new = np.zeros_like(VH); new[nz] = kC*n[nz]/(Om1*(b*mf[nz])**2)
        if abs(new-VH).max() < 1e-11:
            return Vi+new, new
        VH = 0.5*(VH+new)
    raise AssertionError("SCF not converged")
def wilson(V, N):
    c = bands(np.arange(N)/N*b-b/2, V)[1][:, :, 0]
    ov = np.append(np.sum(c[:-1].conj()*c[1:], 1), np.sum(c[-1, :-1].conj()*c[0, 1:]))
    return np.prod(ov/abs(ov))
V0, VH0 = scf(tau0, np.zeros(len(mf), complex))
Zberry = []
for i in range(2):
    d = np.zeros(2); d[i] = 2e-3
    Vp, Vm = scf(tau0+d, VH0)[0], scf(tau0-d, VH0)[0]
    dx = [-a/(2*pi)*np.angle(wilson(Vp, N)*np.conj(wilson(Vm, N))) for N in (200, 400)]
    Zberry.append(zion[i]-2*((4*dx[1]-dx[0])/3)/(2*d[i]))
e0, C0 = bands(ks, V0)
gap = e0[:, 1].min()-e0[:, 0].max(); assert gap > 0.5
def response(q):
    e1, C1 = (e0, C0) if q == 0 else bands(ks+q, V0)
    M1 = np.einsum('kgc,mgh,kh->kmc', C1[:, :, 1:].conj(), S, C0[:, :, 0], optimize=True)
    M2 = np.einsum('kg,mgh,khc->kmc', C1[:, :, 0].conj(), S, C0[:, :, 1:], optimize=True)
    F1, F2 = 1/(e0[:, :1]-e1[:, 1:]), 1/(e1[:, :1]-e0[:, 1:])
    chi = 2/Nk*(np.einsum('kmc,kc,knc->mn', M1.conj(), F1, M1)+np.einsum('kmc,kc,knc->mn', M2.conj(), F2, M2))
    return chi, M1, M2, F1, F2
# uniform macroscopic field at q = 0, local fields (G != 0) self-consistent
chi, M1, M2, F1, F2 = response(0)
X = 1j*F1*np.einsum('kgc,kg,kg->kc', C0[:, :, 1:].conj(), 2*T0*(ks[:, None]+b*idx), C0[:, :, 0])
g0 = idx != 0; Gn = b*idx[g0]; vG = kC/(Om1*Gn**2)
src = 2/Nk*(np.einsum('kmc,kc->m', M1.conj(), F1*X)+np.einsum('kmc,kc->m', M2.conj(), F2*X.conj()))[g0]
ch = chi[np.ix_(g0, g0)]
dn = np.linalg.solve(np.eye(len(Gn))-ch*vG[None, :], src)
dc = F1*(X+np.einsum('kmc,m->kc', M1[:, g0, :], vG*dn))
epsA = 1+kC/Om1*(-4/Nk*np.sum(X.conj()*dc).real)
Zforce = [zion[i]-np.sum(dn.conj()*(-1j*Gn)*vion(Gn, i, tau0[i])).real for i in range(2)]
assert abs(Zberry[0]) > 0.1 and abs(sum(Zberry)) < 1e-4 and np.allclose(Zberry, Zforce, atol=1e-4)
def vertexA(q, i, k0=0.3*pi/a):
    K = q+b*idx; sv = np.sqrt(kC/(Om1*K**2))
    inv = np.linalg.inv(np.eye(len(K))-sv[:, None]*response(q)[0]*sv[None, :])
    dV = sv*(inv@(-1j*K*vion(K, i, tau0[i])/sv))
    C = bands(np.array([k0, k0+q]), V0)[1]
    M = np.einsum('gp,mgh,hn->mpn', C[1][:, :2].conj(), S, C[0][:, :2])
    gL = 1j*kC*Zberry[i]*np.exp(-1j*q*tau0[i])/(Om1*q*epsA)*M[ng]
    return np.einsum('m,mpn->pn', dV, M), gL, 1/inv[ng, ng].real
print(f"A: a={a/10} nm, Om={Om1/1e3} nm^3, width={sig/10} nm, z={zion}, wells={well} eV, tau2={tau0[1]/10} nm")
print(f"A: gap = {gap:.4f} eV on the sampled mesh; eps_inf (field response) = {epsA:.5f}")
print(f"A: Z* Berry = {Zberry[0]:.5f}, {Zberry[1]:.5f}; Z* force = {Zforce[0]:.5f}, {Zforce[1]:.5f}")
for i in range(2):
    ga, La, ea = vertexA(5e-4, i); gb, Lb, eb = vertexA(1e-3, i)
    assert abs(ea/epsA-1) < 1e-4
    for n in range(2):
        assert abs(2*ga[n, n]/La[n, n]-gb[n, n]/Lb[n, n]-1) < 1e-4
    assert abs(abs(ga[1, 0])/abs(gb[1, 0])-1) < 0.05 and abs(ga[1, 0]) < 0.01*abs(ga[0, 0])
print(f"A: 1/epsinv_00 at q=0.005 1/nm = {ea:.5f}")
for q in (1e-3, 1e-2, 1e-1):
    g, L, _ = vertexA(q, 1)
    print(f"A: atom 2, q={q*10:.2f} 1/nm: |full|={abs(g[1,1])*10:.3f}, |dipole|={abs(L[1,1])*10:.3f},"
          f" |interband|={abs(g[1,0])*10:.3f} eV/nm")

# ---------- B: polarizable point-ion lattices with Ewald dipole sums ----------
def grid(n):
    r = np.arange(-n, n+1)
    return np.array(np.meshgrid(r, r, r, indexing='ij')).reshape(3, -1).T
class Crystal:
    def __init__(s, lat, frac, z, pol, mass, k, rcut, probe, width=0.8):
        s.lat = np.array(lat, float); s.Om = abs(np.linalg.det(s.lat)); s.tau = np.array(frac)@s.lat
        s.n = len(z); s.R = grid(4)@s.lat; s.G = grid(6)@(2*pi*np.linalg.inv(s.lat).T)
        s.Z = np.diag(np.repeat(z, 3)).astype(float); s.Ai = np.diag(kC/np.repeat(pol, 3))
        s.M = np.repeat(mass, 3).astype(float); s.k, s.rc, s.r0, s.w = k, rcut, np.array(probe), width
        T = s.ewald(np.zeros(3)).real; St = np.tile(np.eye(3), (s.n, 1)); s.W = np.zeros_like(T)
        for i in range(s.n):
            s.W[3*i:3*i+3, 3*i:3*i+3] = (T@s.Z@St)[3*i:3*i+3]
        assert np.linalg.eigvalsh(s.Ai+T).min() > 0
        s.eps = np.eye(3)+kC/s.Om*St.T@np.linalg.solve(s.Ai+T, St)
        s.C0, P = [x.real for x in s.solve(np.zeros(3))]
        s.Zb = St.T@P
        B = T@s.Z-s.W
        H = np.block([[s.springs(np.zeros(3)).real+s.Z@T@s.Z-s.Z@s.W, B.T], [B, s.Ai+T]])[3:, 3:]
        f = np.vstack([s.Z@St, St])[3:]
        s.eps_s = np.eye(3)+kC/s.Om*f.T@np.linalg.solve(H, f)
    def ewald(s, q, eta=0.6):
        K = q+s.G; K2 = (K**2).sum(1); K, K2 = K[K2 > 1e-20], K2[K2 > 1e-20]
        w = kC/s.Om*np.exp(-K2/(4*eta**2))/K2; T = np.zeros((3*s.n, 3*s.n), complex)
        for i in range(s.n):
            for j in range(s.n):
                d = s.tau[i]-s.tau[j]; r = d-s.R; rn = np.linalg.norm(r, axis=1); m = rn > 1e-9
                r, rn, ph = r[m], rn[m], np.exp(1j*s.R[m]@q)
                ex = 2*eta/np.sqrt(pi)*np.exp(-(eta*rn)**2); ec = erfc(eta*rn)
                f1 = -ec/rn**2-ex/rn; f2 = 2*ec/rn**3+2*ex/rn**2+2*eta**2*ex
                hess = np.eye(3)*np.sum(ph*f1/rn)+(r.T*(ph*(f2-f1/rn)/rn**2))@r
                t = (K.T*(w*np.exp(1j*K@d)))@K-kC/(4*pi)*hess
                if i == j:
                    t = t-kC/(4*pi)*4*eta**3/(3*np.sqrt(pi))*np.eye(3)
                T[3*i:3*i+3, 3*j:3*j+3] = t
        return T
    def springs(s, q):
        F = np.zeros((s.n, s.n), complex)
        for i in range(s.n):
            for j in range(s.n):
                rn = np.linalg.norm(s.tau[i]-s.tau[j]-s.R, axis=1); m = (rn > 1e-9) & (rn < s.rc)
                F[i, j] -= s.k*np.exp(1j*s.R[m]@q).sum(); F[i, i] += s.k*m.sum()
        return np.kron(F, np.eye(3))
    def solve(s, q):
        T = s.ewald(q); B = T@s.Z-s.W; mu = -np.linalg.solve(s.Ai+T, B)
        return s.springs(q)+s.Z@T@s.Z-s.Z@s.W+B.conj().T@mu, s.Z+mu
    def vertex(s, q, macro=False):
        K = q[None, :] if macro else q+s.G; K2 = (K**2).sum(1)
        w = 1j*kC/(s.Om*K2)*np.exp(-K2*s.w**2/2)
        h = np.concatenate([K.T@(w*np.exp(1j*K@(s.r0-t))) for t in s.tau])
        return h@s.solve(q)[1]
    def dipole(s, q, transpose=False):
        out = []
        for i in range(s.n):
            Zk = s.Zb[:, 3*i:3*i+3]; Zk = Zk.T if transpose else Zk
            out.append(1j*kC/s.Om*(q@Zk)/(q@s.eps@q)*np.exp(1j*q@(s.r0-s.tau[i])-q@q*s.w**2/2))
        return np.concatenate(out)
    def freq(s, C):
        w2, ev = np.linalg.eigh(hu*C/np.sqrt(np.outer(s.M, s.M))); return w2, ev
    def modes(s, q, macro=False):
        w2, ev = s.freq(s.solve(q)[0]); assert w2.min() > 0
        hw = np.sqrt(w2)
        return hw, (s.vertex(q, macro)/np.sqrt(s.M))@ev*np.sqrt(hu/(2*hw))
unit = lambda v: np.array(v, float)/np.linalg.norm(v)
nrm = np.linalg.norm
tri = Crystal([[4.5, 0, 0], [0.8, 4.8, 0], [0.5, -0.6, 5.2]], [[0, 0, 0], [.45, .4, .1], [.15, .55, .55]],
              [2, -1, -1], [10, 35, 50], [24, 16, 32], 12.0, 4.2, [0.3, 0.2, -0.4])
qt = np.array([0.2, -0.1, 0.3]); assert abs(tri.ewald(qt)-tri.ewald(qt, 0.8)).max() < 1e-6
assert abs(tri.Zb.reshape(3, 3, 3).sum(1)).max() < 1e-8
print("B: triclinic eps_inf eigenvalues =", np.round(np.linalg.eigvalsh(tri.eps), 4))
print(f"B: Z*_1 xy, yx = {tri.Zb[0,1]:.4f}, {tri.Zb[1,0]:.4f}; Z*_2 xz, zx = {tri.Zb[0,5]:.4f}, {tri.Zb[2,3]:.4f}")
rem = []
for nh in (unit([1, 2, 3]), unit([2, -1, 0.5])):
    q = 1e-4*nh; g = tri.vertex(q); L = tri.dipole(q)
    err, errT = nrm(g-L)/nrm(L), nrm(g-tri.dipole(q, True))/nrm(L)
    assert err < 3e-3 and errT > 10*err
    r2 = tri.vertex(2*q)-tri.dipole(2*q); drift = nrm(r2-(g-L))
    assert drift < 0.01*nrm(g-L); rem.append((g-L, drift))
    hw, gm = tri.modes(q); zq = nh@tri.Zb
    hna = np.sqrt(tri.freq(tri.C0+kC/tri.Om*np.outer(zq, zq)/(nh@tri.eps@nh))[0][3:])
    assert np.allclose(hw[3:], hna, rtol=1e-4)
    lhs = (q@q)*np.sum(2*abs(gm[3:])**2/hw[3:])
    rhs = kC/tri.Om*(1/(nh@tri.eps@nh)-1/(nh@tri.eps_s@nh)); assert abs(lhs/rhs-1) < 2e-3
    pz = []
    for x in (1e-3, 2e-3):
        h_, g_ = tri.modes(x*nh, True); pz.append(x*x*np.sum(2*abs(g_[:3])**2/h_[:3]))
    assert pz[0] > 1e-4*lhs and abs(pz[0]/pz[1]-1) < 0.02
    print(f"B: dir {np.round(nh,3)}: rel. error {err:.1e}, with transposed Z* {errT:.1e}; |remainder| {nrm(g-L)*10:.3f} eV/nm")
    print(f"B:   q^2 sum optical {lhs*100:.4f}, formula {rhs*100:.4f}, acoustic (strain and rotation) {pz[0]*100:.4f} eV/nm^2")
dr = nrm(rem[0][0]-rem[1][0]); assert dr > 20*max(rem[0][1], rem[1][1])
print(f"B: remainder difference between the two directions = {dr*10:.3f} eV/nm")

# ---------- worked example: rock-salt model ----------
al, kSI, m1, m2, ms = 5.0, 30.0, 20.0, 30.0, 0.5
Om = al**3/4; kk = kSI*1e-20/sc.e; h = al/2
rs = Crystal([[0, h, h], [h, 0, h], [h, h, 0]], [[0, 0, 0], [.5, .5, .5]], [1, -1], [0.5*Om, Om], [m1, m2], kk, 2.6, [0, 0, 0])
ei, es, Zs, mu = rs.eps[0, 0], rs.eps_s[0, 0], rs.Zb[0, 0], m1*m2/(m1+m2)
x = 1.5/3; assert abs(ei-(1+2*x)/(1-x)) < 1e-8 and abs(Zs-(ei+2)/3) < 1e-8
nh = unit([1, 2, 3]); q0 = 1e-3
hw, gm = rs.modes(q0*nh); hT, hL = hw[3], hw[5]
assert abs((hL**2-hT**2)/(hu*kC*Zs**2/(Om*ei*mu))-1) < 1e-4 and abs((hL/hT)**2/(es/ei)-1) < 1e-4
inv_e = 1/ei-1/es; CF = np.sqrt(kC*hL*inv_e/(2*Om)); Cm = q0*abs(gm[5])
assert abs(Cm/CF-1) < 1e-4 and abs(gm[3:5]).max() < 1e-3*abs(gm[5])
assert abs(q0*abs(rs.modes(q0*unit([1, 0, 0]))[1][5])/CF-1) < 1e-4
h_, g_ = rs.modes(q0*nh, True); assert q0**2*np.sum(2*abs(g_[:3])**2/h_[:3]) < 1e-4*2*CF**2/hL
print(f"C: a={al/10} nm, Om={Om/1e3:.5f} nm^3, M={m1},{m2} u, mu={mu:.1f} u, k={kSI} N/m, m*={ms} m_e")
print(f"C: ion charges +-1 e, polarizabilities over vacuum permittivity 0.5, 1.0 Om, probe width {rs.w/10} nm")
print(f"C: eps_inf = {ei:.4f}, Z* = {Zs:.4f}, eps_s = {es:.4f}, 1/eps_inf-1/eps_s = {inv_e:.5f}")
print(f"C: TO force constant = {hT**2*mu/hu*sc.e*1e20:.2f} N/m, LO-TO term = {kC*Zs**2/(Om*ei)*sc.e*1e20:.2f} N/m")
print(f"C: hw_TO = {hT*1e3:.3f} meV, hw_LO = {hL*1e3:.3f} meV, omega_LO = {hL*sc.e/sc.hbar:.4e} rad/s")
print(f"C: (w_LO/w_TO)^2 = {(hL/hT)**2:.5f}, eps_s/eps_inf = {es/ei:.5f}")
print(f"C: zero-point length sqrt(hbar/2 mu w_LO) = {np.sqrt(hu/(2*mu*hL))*100:.4f} pm")
print(f"C: e^2 Z*/(eps0 Om eps_inf) = {kC*Zs/(Om*ei)*100:.3f} eV/nm^2")
print(f"C: q|g_LO| microscopic = {Cm*1e4:.2f}, Froehlich = {CF*1e4:.2f} meV/nm = {CF*sc.e*1e10:.4e} J/m")
for q in (0.01, 0.05, 0.1, 0.3):
    h_, g_ = rs.modes(q*nh)
    print(f"C: q={q*10:.1f} 1/nm along [123]: |g_LO|={abs(g_[5])*1e3:.2f}, Froehlich={CF/q*1e3:.2f},"
          f" max|g_TO|={abs(g_[3:5]).max()*1e3:.3f} meV")
shift = -Om/(2*pi**2)*quad(lambda q: Cm**2/(hL+T0*q*q/ms), 0, np.inf)[0]
alpha = sc.e**2/(4*pi*sc.epsilon_0*sc.hbar)*np.sqrt(ms*sc.m_e/(2*hL*sc.e))*inv_e
assert abs(shift/(-alpha*hL)-1) < 3e-4
print(f"C: alpha = {alpha:.4f}, polaron radius sqrt(hbar/2 m* w_LO) = {np.sqrt(T0/(ms*hL))/10:.4f} nm")
print(f"C: second-order shift: quadrature {shift*1e3:.2f} meV, -alpha hw_LO {-alpha*hL*1e3:.2f} meV")
print("checks complete")
```

Output:

```
A: a=0.4 nm, Om=0.064 nm^3, width=0.05 nm, z=[1.5, 0.5], wells=[3.0, 1.5] eV, tau2=0.16 nm
A: gap = 3.0603 eV on the sampled mesh; eps_inf (field response) = 3.44311
A: Z* Berry = -1.13058, 1.13058; Z* force = -1.13058, 1.13058
A: 1/epsinv_00 at q=0.005 1/nm = 3.44311
A: atom 2, q=0.01 1/nm: |full|=9283.926, |dipole|=9283.936, |interband|=11.714 eV/nm
A: atom 2, q=0.10 1/nm: |full|=928.383, |dipole|=928.365, |interband|=11.741 eV/nm
A: atom 2, q=1.00 1/nm: |full|=93.212, |dipole|=92.635, |interband|=11.662 eV/nm
B: triclinic eps_inf eigenvalues = [1.9419 2.0509 3.0356]
B: Z*_1 xy, yx = -0.3809, -0.2129; Z*_2 xz, zx = -0.0020, 0.3372
B: dir [0.267 0.535 0.802]: rel. error 2.1e-04, with transposed Z* 1.6e-01; |remainder| 58.556 eV/nm
B:   q^2 sum optical 5.3475, formula 5.3475, acoustic (strain and rotation) 1.1387 eV/nm^2
B: dir [ 0.873 -0.436  0.218]: rel. error 2.7e-04, with transposed Z* 1.6e-01; |remainder| 70.692 eV/nm
B:   q^2 sum optical 5.0556, formula 5.0556, acoustic (strain and rotation) 1.5771 eV/nm^2
B: remainder difference between the two directions = 24.846 eV/nm
C: a=0.5 nm, Om=0.03125 nm^3, M=20.0,30.0 u, mu=12.0 u, k=30.0 N/m, m*=0.5 m_e
C: ion charges +-1 e, polarizabilities over vacuum permittivity 0.5, 1.0 Om, probe width 0.08 nm
C: eps_inf = 4.0000, Z* = 2.0000, eps_s = 7.1408, 1/eps_inf-1/eps_s = 0.10996
C: TO force constant = 118.15 N/m, LO-TO term = 92.77 N/m
C: hw_TO = 50.684 meV, hw_LO = 67.720 meV, omega_LO = 1.0288e+14 rad/s
C: (w_LO/w_TO)^2 = 1.78521, eps_s/eps_inf = 1.78521
C: zero-point length sqrt(hbar/2 mu w_LO) = 5.0715 pm
C: e^2 Z*/(eps0 Om eps_inf) = 289.522 eV/nm^2
C: q|g_LO| microscopic = 1468.30, Froehlich = 1468.30 meV/nm = 2.3525e-10 J/m
C: q=0.1 1/nm along [123]: |g_LO|=14682.49, Froehlich=14683.02, max|g_TO|=1.036 meV
C: q=0.5 1/nm along [123]: |g_LO|=2933.92, Froehlich=2936.60, max|g_TO|=5.173 meV
C: q=1.0 1/nm along [123]: |g_LO|=1462.92, Froehlich=1468.30, max|g_TO|=10.302 meV
C: q=3.0 1/nm along [123]: |g_LO|=472.69, Froehlich=489.43, max|g_TO|=29.524 meV
C: alpha = 1.1021, polaron radius sqrt(hbar/2 m* w_LO) = 1.0608 nm
C: second-order shift: quadrature -74.63 meV, -alpha hw_LO -74.63 meV
checks complete
```
